# The Thickest GaAs Film from a Gallium Charge in Molecular-Beam Epitaxy

## Problem

In a molecular-beam epitaxy chamber a small source holds 30 g of gallium. It emits upwards with a cosine distribution: the number of atoms per unit solid angle is proportional to $\cos\theta$, where $\theta$ is the angle from the vertical. A wafer of radius 2.5 cm lies horizontally, face down, with its centre 20 cm above the source. Arsenic is supplied in excess, and the gallium evaporates completely.

(a) Find the number of gallium atoms that arrive per unit area at a distance $r$ from the wafer centre.

(b) Show that at most about 93 µm of GaAs grows at the centre. State what "at most" requires.

(c) How do the distance from the centre, a tilt of the wafer and a finite source radius change the result?

(d) The gallium actually sits in a cylindrical crucible of radius 1 cm, filled to the brim at the start. Does the limit of part (b) still hold as the crucible empties?

(e) Estimate the other effects left out, for growth at 1 µm/h, a wafer at 873 K and a cell at 1200 K.

Data: molar mass of gallium $M=69.723$ g/mol; cubic lattice constant of GaAs near room temperature $a=0.5653$ nm.

## Solution

### (a) From the charge to the fluence

A charge of mass $m$ contains $N=mN_A/M$ atoms, with $N_A$ the Avogadro number.

The cosine distribution has a simple origin. In a gas at rest all directions of velocity are equally likely. In a time $dt$, atoms of speed $v$ and direction $\theta$ cross a surface element $dS$ if they start within a slanted column of volume $v\cos\theta\,dt\,dS$. The number crossing per solid angle is therefore proportional to $\cos\theta$. A melt that absorbs every atom striking it must, in equilibrium with its vapour, send out the same distribution as it receives. We assume that it continues to do so when the vapour is removed.

Let the number emitted per solid angle be $C\cos\theta$. Every atom goes into the upper half-space, so

$$N=\int_0^{\pi/2}C\cos\theta\;2\pi\sin\theta\,d\theta=2\pi C\left[\frac{\sin^2\theta}{2}\right]_0^{\pi/2}=\pi C .$$

Hence $C=N/\pi$. The factor is $\pi$, not the solid angle $2\pi$ of the half-space, because the emission is concentrated towards the axis.

Let $L$ be the height of the wafer. A wafer element $dA$ at distance $r$ from the centre is $\sqrt{L^2+r^2}$ away from the source. Its normal makes the angle $\theta$ with the arriving ray, so it subtends the solid angle

$$d\Omega=\frac{\cos\theta\,dA}{L^2+r^2},\qquad \cos\theta=\frac{L}{\sqrt{L^2+r^2}} .$$

One cosine comes from the emission and one from the slanted arrival. The number per area, called the fluence, is

$$F(r)=\frac{N}{\pi}\cos\theta\,\frac{\cos\theta}{L^2+r^2}=\frac{N}{\pi}\frac{L^2}{(L^2+r^2)^2},\qquad F(0)=\frac{N}{\pi L^2}.$$

To check the normalization, count the atoms landing within a radius $\rho$. With $u=L^2+r^2$ and $du=2r\,dr$,

$$\int_0^\rho F\,2\pi r\,dr=NL^2\int_{L^2}^{L^2+\rho^2}\frac{du}{u^2}=N\frac{\rho^2}{L^2+\rho^2}.$$

This tends to $N$ for an infinite plane, as it must. For the given wafer it is $6.25/406.25$, or 1.5 % of the charge. Most of the gallium misses the wafer.

The geometry and normalization were also tested by random flights. Four million velocities were drawn from a Maxwell gas, weighted by their normal component (which is the cosine law in velocity form), and followed to the wafer plane. The fluence averaged over a disc of radius 1.5 cm about the centre was $1.001\pm0.007$ times $N/(\pi L^2)$, the uncertainty being counting noise; the formula gives $L^2/(L^2+\rho^2)=0.994$ for this disc. The share landing between $r=0.9L$ and $r=1.1L$ was 0.1002, against 0.1000 from the formula.

### (b) From the fluence to the thickness

GaAs has the zincblende structure. Its gallium atoms form a face-centred cubic lattice, with eight corner atoms shared among eight cells and six face atoms shared between two:

$$8\cdot\tfrac18+6\cdot\tfrac12=4\ \text{Ga atoms per cell},\qquad n=\frac{4}{a^3}.$$

Arsenic fills its own sites and adds none for gallium. In stoichiometric GaAs the gallium supply therefore fixes the thickness, provided that arsenic is in excess.

Let $S$ be the fraction of arriving gallium that is built into the crystal. A film of thickness $h$ holds $nh$ gallium atoms per area, so $nh=SF(0)$ and

$$h=\frac{S\,F(0)}{n}=S\,\frac{mN_A}{M}\,\frac{1}{\pi L^2}\,\frac{a^3}{4}\;\le\;\frac{mN_A a^3}{4\pi M L^2}.$$

The inequality is simply $S\le1$. In numbers,

$$N=\frac{30\ \text{g}}{69.723\ \text{g/mol}}N_A=0.4303\ \text{mol}\times N_A=2.591\times10^{23},$$

$$F(0)=\frac{2.591\times10^{23}}{\pi(20\ \text{cm})^2}=2.062\times10^{20}\ \text{cm}^{-2},$$

$$n=\frac{4}{(0.5653\times10^{-7}\ \text{cm})^3}=2.214\times10^{22}\ \text{cm}^{-3},$$

$$h_{\max}=\frac{2.062\times10^{20}}{2.214\times10^{22}}\ \text{cm}=9.31\times10^{-3}\ \text{cm}=93.1\ \text{µm}\;(0.0931\ \text{mm}).$$

This is the required result. It is a maximum under these conditions:

- the source is small and emits by the cosine law throughout;
- the atoms fly straight to the wafer, and none reach it by way of the chamber walls;
- no other gallium is supplied, and what arrives forms stoichiometric GaAs.

The angular law matters. If the same atoms were spread uniformly over the half-space, $C\cos\theta$ would be replaced by $N/(2\pi)$, and the centre would receive half as much, giving 46.6 µm. What counts is the share of the atoms sent along the axis, per unit solid angle. A source for which this share exceeds the cosine value $1/\pi$ would give more than 93 µm. Part (d) treats such a case.

### (c) How geometry changes the thickness

**Off the centre.** The ratio of fluences gives

$$\frac{h(r)}{h(0)}=\left(\frac{L^2}{L^2+r^2}\right)^2 .$$

At the wafer edge this is $(400/406.25)^2=0.969$, and the thickness is 90.3 µm, about 3 % below the centre. For $r\ll L$ the loss is approximately $2r^2/L^2$.

**Tilt.** Turn the wafer about its centre by an angle $\beta$. The centre stays on the axis at the same distance, but an element there now presents only the area $\cos\beta\,dA$ to the beam. The centre thickness becomes $h_{\max}\cos\beta$, which is 80.6 µm for $\beta=30^\circ$. This loss applies to the centre. The edge turned towards the source comes closer to it and can gain: at $30^\circ$ it receives 95.3 µm, while the opposite edge receives only 65.9 µm.

**Finite source.** Let the atoms leave uniformly from a horizontal disc of radius $R$, with $N/(\pi R^2)$ per area. An element at distance $s$ from the axis sends to the wafer centre the same fraction per area as a central source sends to a point at $r=s$. Summing over rings, with $u=L^2+s^2$,

$$F_R(0)=\frac{N}{\pi R^2}\int_0^R\frac{L^2}{\pi(L^2+s^2)^2}\,2\pi s\,ds=\frac{NL^2}{\pi R^2}\left(\frac1{L^2}-\frac1{L^2+R^2}\right)=\frac{N}{\pi(L^2+R^2)} .$$

For $R=1$ cm the thickness falls from 93.1 to 92.9 µm, so "small" is well justified here. In the opposite limit, $L\ll R$, the fluence tends to $N/(\pi R^2)$: the atoms land on an area equal to that of the source. The divergence of $1/L^2$ at small $L$ belongs to the point source alone.

### (d) A crucible that empties

With a liquid density of roughly 5.9 g/cm³, the charge in the 1 cm crucible is initially $d=1.62$ cm deep. Let $L$ be the distance from the wafer to the brim. When the melt has sunk by $l$, atoms emitted at large angles hit the crucible wall. Assume that the hot wall re-emits them at once by the cosine law, and that atoms returning to the melt are absorbed. Only a fraction $W(l)$ of those leaving the melt then escapes.

**Fluence per escaped atom.** Let the melt emit $J$ atoms per area and time, so that $\pi R^2JW$ escape per time. Seen from the wafer centre, the whole melt is visible through the mouth, because the lines of sight from its edge converge towards the axis. By the disc formula, the melt alone contributes the flux $JR^2/[(L+l)^2+R^2]$.

The visible part of the wall adds something. Each wall element re-emits what it receives from the melt, from other wall elements and from the dark mouth. Its emission is thus an average over these, and cannot exceed $J$. The total is therefore at most that of a mouth filled with emission $J$, which is $JR^2/(L^2+R^2)$. Dividing both values by $\pi R^2JW$ gives

$$\frac{1}{\pi W[(L+l)^2+R^2]}\;\le\;\frac{\text{centre fluence}}{\text{escaped atoms}}\;\le\;\frac{1}{\pi W(L^2+R^2)} .$$

The escape fraction in the denominator is the important change. The wall stops atoms that would have missed the wafer centre and returns some of them to the melt, to be emitted again.

**Escape fraction.** Measure lengths in units of $R$. We first need the fraction $f(x)$ of atoms from one disc that reach an equal coaxial disc at distance $x$. Draw the sphere through both rims; its radius is $q=\sqrt{1+x^2/4}$. Each disc closes off an outer cap of area $2\pi q(q-x/2)$, and the straight lines crossing both discs are those joining the two caps. A chord of length $c$ meets the sphere at both ends at an angle to the normal with cosine $c/(2q)$. The exchange between two sphere elements is thus

$$\frac{\cos\theta_1\cos\theta_2}{\pi c^2}\,dA_1dA_2=\frac{dA_1dA_2}{4\pi q^2},$$

whatever their positions. For the discs, of area $\pi$, this gives

$$\pi f=\frac{[2\pi q(q-x/2)]^2}{4\pi q^2}\quad\Rightarrow\quad f(x)=\left(q-\frac x2\right)^2=\frac{2+x^2-x\sqrt{x^2+4}}{2}.$$

Atoms that pass one cross-section but not the next have hit the wall between them. A disc therefore sends the fraction $-f'(x)\,dx$ to a wall ring of width $dx$. The exchange expression is symmetric, and the ring has area $2\pi\,dx$, so an atom leaving the ring reaches the disc with probability $g(x)=-f'(x)/2$. By the same difference argument, it lands on a wall ring at distance $x$ with probability $-g'(x)\,dx=k(x)\,dx$, where $k=f''/2$.

Let $P(x)$ be the probability that an atom leaving the wall at height $x$ finally escapes, and let $\lambda=l/R$. It escapes directly or after another wall landing:

$$P(x)=g(\lambda-x)+\int_0^\lambda k(|x-y|)\,P(y)\,dy,$$

$$W=f(\lambda)+\int_0^\lambda 2g(y)\,P(y)\,dy .$$

Solved numerically for the nearly empty crucible, $\lambda=1.62$, these equations give $W=0.564$. Following a million atoms through their wall bounces gives 0.565. In that calculation the escaping atoms within a cone $\sin^2\theta<0.01$ about the axis were 1.70 times as numerous as for a cosine source. This is close to $1/W=1.77$, the value for unchanged brightness over the whole mouth.

**Average.** Equal steps in melt depth release equal numbers of atoms. The lower limit is therefore

$$h_{\text{low}}=h_{\max}\,\frac1d\int_0^d\frac{L^2\,dl}{W(l)\,[(L+l)^2+R^2]},$$

and the upper limit follows on replacing $L+l$ by $L$. The results are 118.9 and 129.5 µm. For this crucible and the assumed liquid density, with a flat melt, free flight inside the crucible, a wall that re-emits everything up to the brim and all arriving gallium incorporated, the centre thickness lies between about 119 and 130 µm, which is 28 to 39 % above the cosine value. Liquid gallium becomes lighter on heating. With about 5.5 g/cm³, a better value near 1200 K, the charge is deeper and the limits become about 120 and 132 µm. The limit of part (b) does not hold here, because its first condition is broken.

### (e) The remaining effects

**Growth time.** At 1 µm/h the ideal film takes 93 h. The arrival flux is $n$ times the growth rate, or $6.15\times10^{14}$ cm⁻² s⁻¹.

**Scattering by arsenic.** Take a pressure of $10^{-5}$ Torr at 300 K and a cross-section $\sigma=10^{-14}$ cm², both rough, and treat the arsenic molecules as at rest. The mean free path is $k_BT/(p\sigma)=311$ cm. A share $1-e^{-L/311\,\text{cm}}=6.2$ % of the atoms is scattered on the way. Some of these still reach the wafer, so the loss is smaller than this in the same estimate.

**Re-evaporation.** A vapour of pressure $p$ has density $p/(k_BT)$. For atoms of mass $\mu$, integrating the normal velocity $v$ over the outgoing half of the Maxwell distribution gives the flux

$$\frac{p}{k_BT}\int_0^\infty v\sqrt{\frac{\mu}{2\pi k_BT}}\;e^{-\mu v^2/2k_BT}\,dv=\frac{p}{\sqrt{2\pi\mu k_BT}} .$$

With roughly $4\times10^{-8}$ Torr over pure liquid gallium at 873 K, this is $5.7\times10^{12}$ cm⁻² s⁻¹, or 0.9 % of the arriving flux. Without gallium droplets on the surface, the equilibrium gallium pressure over GaAs is no higher than over the pure liquid. If the surface stays near equilibrium, the loss should therefore be no larger than this estimate. It rises steeply with temperature, as the vapour pressure does, so $S\approx1$ is not justified on a much hotter wafer.

**Cooling.** The atoms are collected on the area of the hot wafer, while $a$ refers to the cold crystal. If film and wafer contract together, the cold thickness is $F(0)\,a_{\text{hot}}^2\,a/4$. With an expansion coefficient of roughly $6\times10^{-6}$ K⁻¹ and cooling to 293 K, this is 93.8 µm, an increase of 0.7 %. The word "about" in the problem covers this.

**Collisions above the melt.** To supply the wafer, a full crucible must emit $(L^2+R^2)/R^2=401$ times the arrival flux per melt area. At 1200 K the flux formula then requires $2.0\times10^{-3}$ Torr. This is about 2.4 times the vapour pressure of gallium at that temperature (roughly $8.5\times10^{-4}$ Torr), so this small crucible would have to run about 40 K hotter to reach 1 µm/h. The mean free path found below would hardly change, since at a given flux it varies only as $\sqrt T$. With the same rough cross-section, the mean free path $k_BT/(\sqrt2\,p\sigma)$ is 4.3 cm, where $\sqrt2$ accounts for the motion of both partners. This is about twice the melt diameter. The formula holds for a vapour at equilibrium. Atoms streaming one way from the melt have half the density at the same flux and smaller relative speeds, so just above the surface their mean free path is longer, about 10 cm. For a full crucible, collisions near the melt are therefore infrequent but not absent. They become more frequent as the melt sinks, because the atoms then also cross the vapour between the crucible walls. Their effect on the angular distribution has not been calculated.

**Reading the result.** A single 93 µm film would take almost four days at 1 µm/h. The figure can also be read as the total thickness available from one charge, divided among several films. Gallium evaporated behind a closed shutter is lost from this total. Among the effects on the centre thickness calculated in parts (c) to (e), with the values used there, the narrowing of the beam by a deep crucible is the largest, raising 93 µm to about 119–130 µm. That range belongs to the model of part (d). It does not cover a cell with a cooler lip, where gallium can condense, or a cell inclined to the wafer. Such cells and conical crucibles need their own calculation.

## Calculated quantities

```
Ga charge: 30 g
Ga molar mass: 69.723 g/mol
source-wafer distance: 20 cm
GaAs lattice constant: 0.5653 nm
amount of Ga: 0.4303 mol
Ga atoms: 2.5912e+23
centre fluence: 2.0620e+20 cm^-2
Ga site density in GaAs: 2.2142e+22 cm^-3
site density counted in sphere: 2.214e+22 cm^-3
MAXIMUM CENTRE THICKNESS: 93.12 um
same in millimetres: 0.0931 mm
thickness, uniform half-space emission: 46.56 um
wafer radius: 2.5 cm
thickness at wafer edge: 90.28 um
tilt angle: 30 deg
centre thickness when tilted: 80.65 um
random-flight centre fluence / formula: 1.001
random-flight ring share: 0.1002
ring share from radial law: 0.1000
growth rate (rough): 1.0 um/h
growth time: 93.1 h
melt radius (rough): 1.0 cm
liquid Ga density (rough): 5.9 g/cm^3
thickness with disc source: 92.89 um
initial melt depth: 1.62 cm
escape fraction, crucible nearly empty: 0.5639
same by ray tracing: 0.5646
axial peaking by ray tracing: 1.703
inverse escape fraction: 1.773
thickness with crucible, lower: 118.9 um
thickness with crucible, upper: 129.5 um
arsenic pressure (rough): 1e-05 Torr
arsenic gas temperature (rough): 300 K
cross-section (rough): 1e-14 cm^2
mean free path in arsenic: 311 cm
scattered share of beam: 6.2 %
wafer temperature (rough): 873 K
Ga pressure at wafer temperature (rough): 4e-08 Torr
Ga arrival flux: 6.15e+14 cm^-2 s^-1
Ga re-evaporation flux: 5.70e+12 cm^-2 s^-1
re-evaporated share: 0.93 %
cell temperature (rough): 1200 K
Ga pressure needed in cell: 2.03e-03 Torr
mean free path above melt: 4.3 cm
expansion coefficient (rough): 6e-06 1/K
room temperature: 293 K
thickness after cooling: 93.77 um
```
